# Why a positive gate pulse speeds recovery after negative-bias illumination: a numerical check

```python
"""
Result under test: ionized centres in an amorphous-oxide transistor channel
recover in the dark by dN/dt = -c n N, so a positive gate pulse speeds
recovery in proportion to the LOCAL density n of mobile electrons.
Symbols: N centre density (cm^-3), Z charge per centre, c capture coefficient
(cm^3/s), u = (Fermi level - conduction edge)/q in volts, x depth from the
gate insulator (cm), vg gate voltage for a gate work function equal to the
electron affinity of the film. Contacts are grounded and fix the Fermi level.
Material parameters are rough values typical of amorphous InGaZnO.
"""
import numpy as np
import mpmath
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

q = sc.e
T = 300.0
VT = sc.k * T / q
EPS0 = sc.epsilon_0 / 100            # F/cm
EPS = 10.0 * EPS0                    # film permittivity
T_INS = 100e-7                       # insulator thickness, cm
CI = 3.9 * EPS0 / T_INS              # F/cm^2
D = 30e-7                            # film thickness, cm
MASS = 0.34 * sc.m_e
NC = 2 * (2 * np.pi * MASS * sc.k * T / sc.h**2) ** 1.5 * 1e-6
Z = 2
C_CAP = 3e-20                        # cm^3/s
N_PEAK, DECAY = 4e17, 5e-7           # cm^-3, cm
V_HOLD, V_PULSE, T_PULSE = -2.5, 10.0, 10.0
TAIL_DOS, TAIL_W = 1e20, 0.02        # cm^-3 eV^-1, eV

# Tables of free and tail-trapped electron density against eta = u/VT
eta_tab = np.arange(-80, 30.01, 0.25)
y = np.linspace(0, 12, 3001)
fermi = 4 / np.sqrt(np.pi) * np.trapezoid(
    y**2 / (1 + np.exp(y**2 - eta_tab[:, None])), y, axis=1) \
    if hasattr(np, "trapezoid") else 4 / np.sqrt(np.pi) * np.trapz(
    y**2 / (1 + np.exp(y**2 - eta_tab[:, None])), y, axis=1)
ln_free = CubicSpline(eta_tab, np.log(NC * fermi))
z = np.linspace(0, 60, 6001)
wz = np.full(z.size, z[1])
wz[[0, -1]] /= 2
tail = TAIL_DOS * VT * (np.exp(-z * VT / TAIL_W)
                        / (1 + np.exp(-z - eta_tab[:, None]))) @ wz
ln_tail = CubicSpline(eta_tab, np.log(tail))


def free_density(u):
    return np.exp(ln_free(np.clip(u / VT, -79, 29)))


def mesh(nodes):
    return D * np.linspace(0, 1, nodes) ** 1.5


def widths(x):
    h = np.diff(x)
    w = np.zeros(x.size)
    w[:-1] += h / 2
    w[1:] += h / 2
    return w


def poisson(x, centres, vg, start=None, tails=False):
    """Return u(x) and free-electron density for given ionized centres."""
    h, w = np.diff(x), widths(x)
    u = np.full(x.size, -0.1) if start is None else start.copy()
    for _ in range(400):
        eta = np.clip(u / VT, -79, 29)
        n = np.exp(ln_free(eta))
        dn = n * ln_free(eta, 1) / VT
        if tails:
            nt = np.exp(ln_tail(eta))
            n, dn = n + nt, dn + nt * ln_tail(eta, 1) / VT
        flux = EPS * np.diff(u) / h
        res = -q * w * (n - Z * centres)
        res[:-1] += flux
        res[1:] -= flux
        res[0] += CI * (vg - u[0])
        band = np.zeros((3, x.size))
        band[0, 1:] = EPS / h
        band[2, :-1] = EPS / h
        band[1] = -q * w * dn
        band[1, :-1] -= EPS / h
        band[1, 1:] -= EPS / h
        band[1, 0] -= CI
        step = solve_banded((1, 1), band, -res)
        size = np.max(np.abs(step))
        u += step * min(1.0, 0.1 / max(size, 1e-30))
        if size < 1e-9:
            return u, free_density(u)
    raise RuntimeError("Poisson iteration did not converge")


def evolve(x, centres, vg, duration, steps):
    """Midpoint integration of the local capture law."""
    dt, u, N = duration / steps, None, centres.copy()
    for _ in range(steps):
        u, n = poisson(x, N, vg, u)
        u, n = poisson(x, N * np.exp(-C_CAP * n * dt / 2), vg, u)
        N = N * np.exp(-C_CAP * n * dt)
    return N


def seen_density(x, centres, n):
    """Electron density averaged over the centres."""
    w = widths(x)
    return w @ (n * centres) / (w @ centres)


def half_time(x, centres, vg):
    w, N, t = widths(x), centres.copy(), 0.0
    target = w @ N / 2
    while True:
        _, n = poisson(x, N, vg)
        dt = 0.03 / (C_CAP * seen_density(x, N, n))
        new = evolve(x, N, vg, dt, 1)
        a, b = w @ N, w @ new
        if b < target:
            return t + dt * np.log(a / target) / np.log(a / b)
        N, t = new, t + dt


# Fermi-Dirac table against the polylogarithm
for e in (-3.0, 1.0, 4.0):
    ref = float(mpmath.re(-mpmath.polylog(1.5, -mpmath.exp(e))))
    assert abs(np.exp(ln_free(e)) / NC / ref - 1) < 1e-4

# Mass action from explicit random walkers on a lattice (no rate law used)
rng = np.random.default_rng(7)
L, p_hit = 40, 0.05
moves = np.vstack([np.eye(3, dtype=int), -np.eye(3, dtype=int)])
walk = []
for rho in (0.0025, 0.01, 0.04):
    alive = np.zeros((L, L, L), bool)
    alive.flat[rng.choice(L**3, 6400, replace=False)] = True
    pos = rng.integers(0, L, (int(rho * L**3), 3))
    steps = int(0.5 / (p_hit * rho))
    for _ in range(steps):
        pos = (pos + moves[rng.integers(0, 6, len(pos))]) % L
        hit = alive[tuple(pos.T)] & (rng.random(len(pos)) < p_hit)
        if hit.any():
            alive[tuple(pos[hit].T)] = False
            pos[hit] = rng.integers(0, L, (hit.sum(), 3))
    rate = -np.log(alive.sum() / 6400) / steps
    walk.append((rho, rate))
    assert abs(rate / (p_hit * rho) - 1) < 0.08   # counting noise, revisits

# Barrier carried by the electron: rate integral against n and exp(eta)
def over_barrier(eta, b=28.0):
    return quad(lambda s: (s + b) / (np.exp(s + b - eta) + 1), 0, 50)[0]


def per_electron(eta):
    return over_barrier(eta) / np.exp(ln_free(eta))


assert abs(per_electron(-3) / per_electron(-6) - 1) < 0.03
deg_ratio = per_electron(1.5) / per_electron(-6)
assert abs(deg_ratio / (np.exp(1.5) * NC / np.exp(ln_free(1.5))) - 1) < 0.01

# Two successive captures: slow eigenvalue against the bottleneck formula
def slow_rate(n, c1=1e-4, c2=1.0, e1=1.0):
    m = np.array([[-c1 * n, e1], [c1 * n, -e1 - c2 * n]])
    return np.min(np.abs(np.linalg.eigvals(m)))


slopes = []
for n in (0.01, 1.0, 100.0):
    assert abs(slow_rate(n) / (1e-4 * n * n / (n + 1)) - 1) < 1e-3
    s = np.log(slow_rate(n * 1.01) / slow_rate(n / 1.01)) / (2 * np.log(1.01))
    assert abs(s - (1 + 1 / (1 + n))) < 2e-3
    slopes.append(s)

# Only the time integral of n matters
def n_of_t(t):
    return 3e17 + 4e18 * np.sin(np.pi * t / 10) ** 2


sol = solve_ivp(lambda t, f: -C_CAP * n_of_t(t) * f, (0, 10), [1.0],
                rtol=1e-9, atol=1e-12)
assert abs(sol.y[0, -1] - np.exp(-C_CAP * quad(n_of_t, 0, 10)[0])) < 1e-6

# Film, centre distributions of equal sheet density
x = mesh(160)
w = widths(x)
front = N_PEAK * np.exp(-x / DECAY)
sheet = w @ front
uniform = np.full(x.size, sheet / D)
back = np.exp(-(D - x) / DECAY)
back *= sheet / (w @ back)

# First integral of Poisson's equation checks the solver
u, n = poisson(x, uniform, V_PULSE)
field = CI * (V_PULSE - u[0]) / EPS
work = quad(lambda v: float(free_density(v)) - Z * uniform[0], u[-1], u[0])[0]
assert abs(field**2 / 2 / (q / EPS * work) - 1) < 0.01

# Threshold shift from solved transfer curves against the sheet formula
def gate_for(centres, target=1e12):
    return brentq(lambda v: w @ poisson(x, centres, v)[1] - target, -5, 15,
                  xtol=1e-5)


shift_solved = gate_for(front) - gate_for(0 * front)
shift_formula = -q * Z * sheet / CI
assert abs(shift_solved / shift_formula - 1) < 0.04

# Time integration against an independent adaptive integrator
ivp = solve_ivp(lambda t, N: -C_CAP * poisson(x, N, V_PULSE)[1] * N,
                (0, T_PULSE), front, rtol=1e-6, atol=1e10)
pulsed = evolve(x, front, V_PULSE, T_PULSE, 50)
assert abs(w @ ivp.y[:, -1] / (w @ pulsed) - 1) < 1e-3

# Self-limited recovery of a nearly uniform film with grounded gate
u0, _ = poisson(x, uniform, 0.0)
g = -CI * u0[0] / (q * D)
t_long = 300.0
decay = np.exp(-C_CAP * g * t_long)
n_uni = uniform[0]
closed = g * decay / (g + Z * n_uni * (1 - decay))
grounded_long = w @ evolve(x, uniform, 0.0, t_long, 60) / sheet
assert abs(closed / grounded_long - 1) < 0.02

# Same duration at four gate voltages
table = []
for vg in (V_HOLD, 0.0, 5.0, V_PULSE):
    _, n = poisson(x, front, vg)
    left = w @ evolve(x, front, vg, T_PULSE, 50) / sheet
    table.append((vg, w @ n, seen_density(x, front, n), left))
assert table[0][3] > 0.999
assert 1 - table[3][3] > 3 * (1 - table[1][3])

# Location of the centres decides the gain
gains = []
for prof in (front, uniform, back):
    a = seen_density(x, prof, poisson(x, prof, V_PULSE)[1])
    b = seen_density(x, prof, poisson(x, prof, 0.0)[1])
    gains.append(a / b)
assert gains[0] > gains[1] > gains[2]

t_half_ground = half_time(x, front, 0.0)
t_half_pulse = half_time(x, front, V_PULSE)
after_pulse = w @ evolve(x, pulsed, 0.0, 90.0, 60) / sheet
after_ground = w @ evolve(x, front, 0.0, 100.0, 60) / sheet
assert after_pulse < after_ground

x2 = mesh(320)
f2 = N_PEAK * np.exp(-x2 / DECAY)
left2 = widths(x2) @ evolve(x2, f2, V_PULSE, T_PULSE, 50) / (widths(x2) @ f2)
mesh_shift = abs(left2 - table[3][3])
assert mesh_shift < 0.002

# Sizes of neglected effects
up, n_p = poisson(x, front, V_PULSE)
ug, n_g = poisson(x, front, 0.0)
seen_p, seen_g = seen_density(x, front, n_p), seen_density(x, front, n_g)
hot_p = seen_density(x, front, NC * np.exp(up / VT)) / seen_p
hot_g = seen_density(x, front, NC * np.exp(ug / VT)) / seen_g
tail_p = seen_density(x, front, poisson(x, front, V_PULSE, tails=True)[1])
tail_g = seen_density(x, front, poisson(x, front, 0.0, tails=True)[1])


def quantum_seen(u, n):
    """Subbands in the classical potential, same electron sheet density.

    The potential is not readjusted to the subband density. This overstates
    the loss of rate, most strongly in the pulse, so the ratio of the two
    factors does not show a real drop in the pulse gain.
    """
    m = 600
    dx = D / (m + 1)
    xs = dx * np.arange(1, m + 1)
    kin = sc.hbar**2 / (2 * MASS * (dx / 100) ** 2) / q
    lev, psi = eigh_tridiagonal(2 * kin - np.interp(xs, x, u),
                                np.full(m - 1, -kin), select="i",
                                select_range=(0, 39))
    dos = MASS * sc.k * T / (np.pi * sc.hbar**2) * 1e-4

    def occ(mu):
        return dos * np.logaddexp(0, (mu - lev) / VT)
    mu = brentq(lambda s: occ(s).sum() - w @ n, -1, 1)
    dens = (psi**2) @ occ(mu) / dx
    prof = N_PEAK * np.exp(-xs / DECAY)
    return dx * (dens @ prof) / sheet


quant_p, quant_g = quantum_seen(up, n_p), quantum_seen(ug, n_g)
v_th = np.sqrt(8 * sc.k * T / (np.pi * MASS)) * 100
sigma = 1e-15
barrier = VT * np.log(sigma * v_th / C_CAP)
warm = np.exp(barrier / VT * (1 - T / 320.0))
reionize = 1e12 * np.exp(-1.5 / VT)
f_ins = (V_PULSE - up[0]) / T_INS
tunnel = 4 * np.sqrt(2 * 0.4 * sc.m_e * (3 * q) ** 3) \
    / (3 * q * sc.hbar * f_ins * 100)
fill = (10e-4) ** 2 / (10 * V_PULSE)

print(f"Temperature {T:.0f} K, thermal voltage {VT*1e3:.2f} mV")
print(f"Film {D*1e7:.0f} nm, insulator {T_INS*1e7:.0f} nm")
print(f"Relative permittivity: film {EPS/EPS0:.0f}, insulator 3.9")
print(f"Effective mass {MASS/sc.m_e:.2f} m_e, Nc {NC:.3e} cm^-3")
print(f"Insulator capacitance {CI*1e9:.2f} nF/cm^2")
print(f"Capture coefficient {C_CAP:.1e} cm^3/s, centre charge {Z}")
print(f"Centres: peak {N_PEAK:.1e} cm^-3, decay {DECAY*1e7:.0f} nm")
print(f"Centre sheet density {sheet:.3e} cm^-2")
print(f"Threshold shift: formula {shift_formula:.3f} V")
print(f"Threshold shift: solved {shift_solved:.3f} V")
print("Random walk: electrons per site, capture rate per step / density")
for rho, rate in walk:
    print(f"  {rho:.4f}  {rate/rho:.4f} (hit probability {p_hit})")
print("Two captures: slope dln(k)/dln(n) at c2*n/e1 = 0.01, 1, 100:")
print("  " + ", ".join(f"{s:.3f}" for s in slopes))
print(f"Gate held {T_PULSE:.0f} s: V, n_s cm^-2, <n> cm^-3, c<n> 1/s, left")
for vg, ns, ne, left in table:
    print(f"  {vg:5.1f}  {ns:.3e}  {ne:.3e}  {C_CAP*ne:.3e}  {left:.4f}")
print(f"Shift left after pulse {shift_formula*table[3][3]:.3f} V")
print(f"Shift left after same time at 0 V {shift_formula*table[1][3]:.3f} V")
print("Depth nm, n at 0 V, n at pulse start (cm^-3), left after pulse")
for depth in (1, 5, 15, 25):
    s = depth * 1e-7
    print(f"  {depth:2d}  {np.interp(s, x, n_g):.3e}  "
          f"{np.interp(s, x, n_p):.3e}  {np.interp(s, x, pulsed/front):.4f}")
print("Initial rate gain, pulse over 0 V, by place of centres:")
print(f"  interface {gains[0]:.2f}, uniform {gains[1]:.2f}, "
      f"back {gains[2]:.2f}")
print(f"Half-recovery time at 0 V {t_half_ground:.1f} s")
print(f"Half-recovery time at {V_PULSE:.0f} V {t_half_pulse:.2f} s")
print(f"Left at 100 s: pulse then 0 V {after_pulse:.4f}")
print(f"Left at 100 s: 0 V throughout {after_ground:.4f}")
print(f"Uniform film, 0 V, {t_long:.0f} s: solved {grounded_long:.4f}")
print(f"Uniform film, 0 V, {t_long:.0f} s: formula {closed:.4f}")
print(f"Mesh 160 to 320 nodes: shift of fraction left {mesh_shift:.1e}")
print("Neglected effects (factor on initial rate: pulse, 0 V)")
print(f"  barrier carried by electron {hot_p:.2f}, {hot_g:.2f}")
print(f"  band-tail trapping {tail_p/seen_p:.2f}, {tail_g/seen_g:.2f}")
print(f"  quantum confinement, potential held fixed (overstates drop) {quant_p/seen_p:.2f}, {quant_g/seen_g:.2f}")
print(f"Barrier implied by cross-section {sigma:.0e} cm^2: {barrier:.3f} eV")
print(f"Rate factor for 320 K instead of 300 K {warm:.2f}")
print(f"Re-ionization, 1.5 eV and 1e12 1/s: {reionize:.1e} 1/s")
print(f"Insulator field in pulse {f_ins/1e6:.3f} MV/cm")
print(f"Tunnelling exponent, 3 eV and 0.4 m_e: {tunnel:.0f}")
print(f"Channel filling, 10 um and 10 cm2/Vs: {fill*1e9:.0f} ns")
print("checks complete")
```

Running it gives:

```
Temperature 300 K, thermal voltage 25.85 mV
Film 30 nm, insulator 100 nm
Relative permittivity: film 10, insulator 3.9
Effective mass 0.34 m_e, Nc 4.975e+18 cm^-3
Insulator capacitance 34.53 nF/cm^2
Capture coefficient 3.0e-20 cm^3/s, centre charge 2
Centres: peak 4.0e+17 cm^-3, decay 5 nm
Centre sheet density 1.995e+11 cm^-2
Threshold shift: formula -1.851 V
Threshold shift: solved -1.864 V
Random walk: electrons per site, capture rate per step / density
  0.0025  0.0494 (hit probability 0.05)
  0.0100  0.0486 (hit probability 0.05)
  0.0400  0.0479 (hit probability 0.05)
Two captures: slope dln(k)/dln(n) at c2*n/e1 = 0.01, 1, 100:
  1.990, 1.500, 1.010
Gate held 10 s: V, n_s cm^-2, <n> cm^-3, c<n> 1/s, left
   -2.5  6.310e+02  1.372e+08  4.117e-12  1.0000
    0.0  4.142e+11  2.462e+17  7.387e-03  0.9320
    5.0  1.475e+12  1.555e+18  4.665e-02  0.6810
   10.0  2.544e+12  3.151e+18  9.454e-02  0.5458
Shift left after pulse -1.010 V
Shift left after same time at 0 V -1.725 V
Depth nm, n at 0 V, n at pulse start (cm^-3), left after pulse
   1  3.117e+17  6.177e+18  0.1722
   5  2.368e+17  1.072e+18  0.7358
  15  1.038e+17  1.820e+17  0.9479
  25  6.724e+16  9.505e+16  0.9722
Initial rate gain, pulse over 0 V, by place of centres:
  interface 12.80, uniform 6.08, back 1.39
Half-recovery time at 0 V 150.3 s
Half-recovery time at 10 V 12.33 s
Left at 100 s: pulse then 0 V 0.4258
Left at 100 s: 0 V throughout 0.5948
Uniform film, 0 V, 300 s: solved 0.4340
Uniform film, 0 V, 300 s: formula 0.4362
Mesh 160 to 320 nodes: shift of fraction left 5.8e-07
Neglected effects (factor on initial rate: pulse, 0 V)
  barrier carried by electron 1.62, 1.02
  band-tail trapping 0.72, 0.47
  quantum confinement, potential held fixed (overstates drop) 0.62, 0.74
Barrier implied by cross-section 1e-15 cm^2: 0.702 eV
Rate factor for 320 K instead of 300 K 5.46
Re-ionization, 1.5 eV and 1e12 1/s: 6.3e-14 1/s
Insulator field in pulse 0.995 MV/cm
Tunnelling exponent, 3 eV and 0.4 m_e: 226
Channel filling, 10 um and 10 cm2/Vs: 10 ns
checks complete
```
